# Helium with a Correlated Gaussian: Optimal Exponents, Sign of g, Normalizability: test program

```python
# Result under test. Two electrons, fixed nucleus Ze, k = e^2/(4 pi eps0),
#   psi = exp(-a (r1^2 + r2^2) - g r12^2),  b = a + 2g.
# psi is normalizable iff a > 0 and g > -a/2; N = (pi/2a)^1.5 (pi/2b)^1.5,
#   T = 3 hbar^2 (a+g)/m, Vne = -8 Z k sqrt(ab/(pi(a+b))), Vee = 2 k sqrt(b/pi).
# With a = lam(1+t), b = lam(1-t), c = 4 sqrt(2) Z and Z > 1/4 the minimum is
#   t = (1+sqrt(1+4c^2))/(2c^2), F = sqrt(1-t)(c^2 t - 2), lam = F^2/(36 pi a0^2),
#   E = -F^2 Eh/(12 pi), g = -lam t < 0.  kappa scales the electron repulsion.
# Formulas are in SI; quadrature runs in a0, Eh and is converted.
import numpy as np, sympy as sp
from scipy import constants as C
from scipy.optimize import minimize
from pyscf import gto

pi, hbar, m = np.pi, C.hbar, C.m_e
k = C.e**2/(4*pi*C.epsilon_0)
a0 = hbar**2/(m*k); Eh = k/a0
assert abs(a0/C.physical_constants['Bohr radius'][0]-1) < 1e-8
assert abs(Eh/C.physical_constants['Hartree energy'][0]-1) < 1e-8

def formula(a, g, Z):  # SI in, SI out
    b = a+2*g
    return dict(N=(pi/(2*a))**1.5*(pi/(2*b))**1.5, T=3*hbar**2*(a+g)/m,
                Vne=-8*Z*k*np.sqrt(a*b/(pi*(a+b))), Vee=2*k*np.sqrt(b/pi),
                r12sq=1.5/b, dot=0.375*(1/a-1/b), r1sq=3*(a+b)/(8*a*b))

def optimum(Z):
    c = 4*np.sqrt(2)*Z
    t = (1+np.sqrt(1+4*c*c))/(2*c*c)
    F = np.sqrt(1-t)*(c*c*t-2)
    lam = F**2/(36*pi*a0**2)
    return c, t, F, lam, lam*(1+t), -lam*t, -F**2*Eh/(12*pi)

def uncorrelated(Z):
    F0 = 4*np.sqrt(2)*Z-2
    return F0, F0**2/(36*pi*a0**2), -F0**2*Eh/(12*pi)

# local kinetic energy from the six-dimensional Cartesian Laplacian
X = sp.symbols('x1 y1 z1 x2 y2 z2', real=True); sa, sg = sp.symbols('a g', real=True)
psi = sp.exp(-sa*sum(x**2 for x in X)-sg*sum((X[i]-X[i+3])**2 for i in range(3)))
tloc = sum(sp.simplify(-sp.diff(psi, x, 2)/psi/2) for x in X)
assert not tloc.has(sp.exp)
tloc = sp.lambdify(X+(sa, sg), tloc, 'numpy')

def make_grid(ns, n_p, nq):  # s = r1+r2 in [0,1], u = r12 = s p, d = r1-r2 = u q
    (s, ws), (p, wp), (q, wq) = [np.polynomial.legendre.leggauss(n) for n in (ns, n_p, nq)]
    s, p, q = np.meshgrid((s+1)/2, (p+1)/2, q, indexing='ij')
    w = np.einsum('i,j,k->ijk', ws/2, wp/2, wq)
    u = s*p; d = u*q; r1 = (s+d)/2; r2 = (s-d)/2
    cs = np.clip((r1**2+r2**2-u**2)/(2*r1*r2), -1, 1)
    return r1, r2, u, r2*np.sqrt(1-cs**2), r2*cs, w*pi**2*(s*s-d*d)*u*s*u
coarse, fine = make_grid(48, 24, 24), make_grid(60, 80, 120)

def quad(a, g, Z, grid, L=None):  # atomic units in and out
    if L is None:
        L = 6.5/np.sqrt(min(a, a+2*g))
    r1, r2, u, x2, z2 = [L*v for v in grid[:5]]
    w = grid[5]*L**6*np.exp(-2*a*(r1**2+r2**2)-2*g*u**2)
    N = w.sum(); av = lambda f: (w*f).sum()/N
    return dict(N=N, T=av(tloc(0., 0., r1, x2, 0., z2, a, g)), Vne=-Z*av(1/r1+1/r2),
                Vee=av(1/u), r12sq=av(u*u), dot=av(r1*z2), r1sq=av(r1*r1))
energy = lambda q, kappa=1.0: q['T']+q['Vne']+kappa*q['Vee']
unit = dict(N=a0**6, T=Eh, Vne=Eh, Vee=Eh, r12sq=a0**2, dot=a0**2, r1sq=a0**2)

for a, g, grid, tol in [(0.8, -0.1, coarse, 1e-9), (0.6, 0.3, coarse, 1e-9),
                        (1.0, -0.45, fine, 1e-7), (1.0, -0.48, fine, 1e-6)]:
    q, f = quad(a, g, 2, grid), formula(a/a0**2, g/a0**2, 2)
    for key in f:
        assert abs(q[key]*unit[key]/f[key]-1) < tol, (a, g, key)
# near the limit (last case, b/a = 0.04): leading terms, remainder of order b
b = a+2*g
assert abs(energy(q)-(1.5*a-14*np.sqrt(b/pi))) < 3*b

# truncated norms at, below and above the limit (a = 1/a0^2)
ratio = {gg: quad(1., gg, 2, fine, 20.)['N']/quad(1., gg, 2, fine, 10.)['N']
         for gg in (-0.45, -0.5, -0.55)}
assert abs(ratio[-0.45]-1) < 1e-2 and abs(ratio[-0.5]-8) < 0.2 and ratio[-0.55] > 1e10
assert abs(quad(1., -0.5, 2, fine, 20.)['N']/((pi/2)**1.5*4*pi/3*(20/np.sqrt(2))**3)-1) < 0.01

def direct(Z, kappa=1.0):  # start at positive g
    def obj(p):
        if p[0] <= 0 or p[0]+2*p[1] <= 0.05*p[0]:
            return 1e6
        return energy(quad(p[0], p[1], Z, coarse), kappa)
    r = minimize(obj, [0.25*Z*Z, 0.05*Z*Z], method='Nelder-Mead',
                 options=dict(xatol=1e-8, fatol=1e-12, maxiter=800, maxfev=800))
    return r.x[0], r.x[1], r.fun
num = {}
for Z in (1, 2, 3):
    an, gn, En = num[Z] = direct(Z)
    _, _, _, _, ao, go, Eo = optimum(Z)
    assert -an/2 < gn < 0
    assert abs(an-ao*a0**2) < 1e-5 and abs(gn-go*a0**2) < 1e-5 and abs(En*Eh/Eo-1) < 1e-9
    q = quad(an, gn, Z, coarse)
    assert abs(2*q['T']+q['Vne']+q['Vee']) < 1e-4
g_free, g_attr = direct(2, 0.0)[1], direct(2, -1.0)[1]
assert abs(g_free) < 1e-5 and g_attr > 1e-2

# threshold Z = 1/4
for t in (-0.8, -0.3, 0.0, 0.5, 0.9):
    q = quad(1+t, -t, 0.2, fine)
    assert q['Vne']+q['Vee'] > 0
_, t3, _, _, a3, g3, E3 = optimum(0.3); a3 *= a0**2; g3 *= a0**2
e3 = energy(quad(a3, g3, 0.3, fine))
assert e3 < 0 and abs(e3*Eh/E3-1) < 1e-6
for fa, fg in ((1.02, 1), (0.98, 1), (1, 1.02), (1, 0.98)):
    assert energy(quad(a3*fa, g3*fg, 0.3, fine)) > e3

# helium: slopes at g = 0
Z = 2
F0, au, E0 = uncorrelated(Z); c, t, F, lam, ao, go, Eo = optimum(Z)
A, h = au*a0**2, 1e-4
slope = (energy(quad(A, h, Z, coarse))-energy(quad(A, -h, Z, coarse)))/(2*h)*Eh*a0**2
assert abs(slope/(k/np.sqrt(pi*au))-1) < 1e-6
assert abs(energy(quad(A+h, 0, Z, coarse))-energy(quad(A-h, 0, Z, coarse)))/(2*h) < 1e-6
qp, qm = quad(A*(1+h), -A*h, Z, coarse), quad(A*(1-h), A*h, Z, coarse)
dd = {key: (qp[key]-qm[key])/(2*h)*Eh for key in ('T', 'Vne', 'Vee')}
assert abs(dd['T']) < 1e-7*Eh and abs(dd['Vne']) < 1e-7*Eh
assert abs(dd['Vee']/(-k*np.sqrt(au/pi))-1) < 1e-6
qp, qm = quad(1.3, -0.3, Z, coarse), quad(0.7, 0.3, Z, coarse)
assert abs(qp['Vne']-qm['Vne']) < 1e-9 and energy(qp) < energy(qm)
assert abs((optimum(1000)[6]-uncorrelated(1000)[2])/(-Eh/(12*pi))-1) < 1e-3

# library integrals: one s Gaussian, then HF and full CI in cc-pVQZ
mol = gto.M(atom='He 0 0 0', basis={'He': [[0, [A, 1.0]]]}, verbose=0)
S = mol.intor('int1e_ovlp')[0, 0]
h1 = (mol.intor('int1e_kin')+mol.intor('int1e_nuc'))[0, 0]
assert abs((2*h1/S+mol.intor('int2e').ravel()[0]/S**2)*Eh/E0-1) < 1e-10
mol = gto.M(atom='He 0 0 0', basis='cc-pvqz', verbose=0); n = mol.nao
ev, U = np.linalg.eigh(mol.intor('int1e_ovlp')); O = U@np.diag(ev**-0.5)@U.T
h1 = O@(mol.intor('int1e_kin')+mol.intor('int1e_nuc'))@O
eri = mol.intor('int2e').reshape(n, n, n, n)
for _ in range(4):
    eri = np.tensordot(eri, O, axes=(0, 0))
orb = np.linalg.eigh(h1)[1][:, 0]
for _ in range(80):
    J = np.einsum('ijkl,kl->ij', eri, np.outer(orb, orb))
    orb = np.linalg.eigh(h1+J)[1][:, 0]
J = np.einsum('ijkl,kl->ij', eri, np.outer(orb, orb))
res = (h1+J)@orb
assert np.linalg.norm(res-(orb@res)*orb) < 1e-8
Ehf = (2*orb@h1@orb+orb@J@orb)*Eh
I = np.eye(n)
w, V = np.linalg.eigh(np.kron(h1, I)+np.kron(I, h1)+eri.transpose(0, 2, 1, 3).reshape(n*n, n*n))
Efci, Cm = w[0]*Eh, V[:, 0].reshape(n, n)
dot_fci = sum(np.trace(Cm.T@(O@x@O)@Cm@(O@x@O)) for x in mol.intor('int1e_r'))*a0**2
assert np.allclose(Cm, Cm.T, atol=1e-8) and dot_fci < 0
assert Efci < Ehf < Eo < E0 and E0-Eo < Ehf-Efci and Eo-Ehf > 5*(Ehf-Efci)

f0, f1 = formula(au, 0.0, Z), formula(ao, go, Z)
P = lambda s, v, u='': print(f"{s} = {v:.6e} {u}")
P("hbar", hbar, "J s"); P("m", m, "kg"); P("k", k, "J m"); P("a0", a0, "m"); P("Eh", Eh, "J")
print(f"He: Z = {Z}, c = {c:.6f}, c^2 = {c*c:.3f}, F0 = {F0:.6f}")
print(f"g=0: a = {au:.6e} m^-2 = {A:.6f} a0^-2")
print(f"g=0: E0 = {E0:.6e} J = {E0/Eh:.6f} Eh")
for key in ('T', 'Vne', 'Vee'): P("g=0: "+key, f0[key], "J")
P("g=0: dE/dg at fixed a", slope, "J m^2"); P("g=0: dVee/dt at fixed lam", dd['Vee'], "J")
print(f"opt: sqrt(1+4c^2) = {np.sqrt(1+4*c*c):.6f}, t = {t:.6f}, F = {F:.6f}")
P("opt: lam", lam, "m^-2"); P("opt: b", ao+2*go, "m^-2")
print(f"opt: a = {ao:.6e} m^-2 = {ao*a0**2:.6f} a0^-2")
print(f"opt: g = {go:.6e} m^-2 = {go*a0**2:.6f} a0^-2")
print(f"opt: limit -a/2 = {-ao/2:.6e} m^-2 = {-ao/2*a0**2:.6f} a0^-2")
print(f"opt: g/a = {go/ao:.6f}, g/(-a/2) = {go/(-ao/2):.6f}")
print(f"opt: E = {Eo:.6e} J = {Eo/Eh:.6f} Eh")
for key in ('T', 'Vne', 'Vee'): P("opt: "+key, f1[key], "J")
print(f"gain E-E0 = {Eo-E0:.6e} J = {(Eo-E0)/Eh:.6f} Eh")
P("large-Z gain -Eh/(12 pi)", -Eh/(12*pi), "J")
for key in ('r1sq', 'r12sq', 'dot'):
    print(f"<{key}>: g=0 {f0[key]:.5e} m^2, opt {f1[key]:.5e} m^2")
P("norm N at opt", f1['N'], "m^6")
P("E as g -> -a/2 at opt a", 1.5*hbar**2*ao/m, "J")
for gg in ratio:
    print(f"N(L=20a0)/N(L=10a0), a=1/a0^2, g/a={gg}: {ratio[gg]:.4e}")
for z in num:
    an, gn, En = num[z]
    print(f"direct Z={z}: a={an/a0**2:.4e} g={gn/a0**2:.4e} m^-2, g/a={gn/an:.4f}, E={En*Eh:.6e} J")
print(f"Z=0.3: t = {t3:.5f}, g/a = {g3/a3:.5f}, E = {E3:.5e} J")
print(f"direct Z=2, kappa=0: |g| a0^2 = {abs(g_free):.5f}")
P("direct Z=2, kappa=-1: g", g_attr/a0**2, "m^-2")
print(f"HF/cc-pVQZ ({n} functions) = {Ehf:.6e} J = {Ehf/Eh:.6f} Eh")
print(f"FCI/cc-pVQZ = {Efci:.6e} J = {Efci/Eh:.6f} Eh")
P("E_FCI - E_HF", Efci-Ehf, "J"); P("E0 - E_HF", E0-Ehf, "J"); P("E - E_FCI", Eo-Efci, "J")
print(f"gain/(E_FCI-E_HF) = {(Eo-E0)/(Efci-Ehf):.4f}, gain/(E_FCI-E0) = {(Eo-E0)/(Efci-E0):.4f}")
P("FCI <r1.r2>", dot_fci, "m^2")
print("done: every assertion held")
```

Output:

```
hbar = 1.054572e-34 J s
m = 9.109384e-31 kg
k = 2.307078e-28 J m
a0 = 5.291772e-11 m
Eh = 4.359745e-18 J
He: Z = 2, c = 11.313708, c^2 = 128.000, F0 = 9.313708
g=0: a = 2.738991e+20 m^-2 = 0.766996 a0^-2
g=0: E0 = -1.003172e-17 J = -2.300987 Eh
g=0: T = 1.003172e-17 J
g=0: Vne = -2.437180e-17 J
g=0: Vee = 4.308366e-18 J
g=0: dE/dg at fixed a = 7.864876e-39 J m^2
g=0: dVee/dt at fixed lam = -2.154183e-18 J
opt: sqrt(1+4c^2) = 22.649503, t = 0.092381, F = 9.359947
opt: lam = 2.766255e+20 m^-2
opt: b = 2.510706e+20 m^-2
opt: a = 3.021804e+20 m^-2 = 0.846191 a0^-2
opt: g = -2.555490e+19 m^-2 = -0.071561 a0^-2
opt: limit -a/2 = -1.510902e+20 m^-2 = -0.423096 a0^-2
opt: g/a = -0.084568, g/(-a/2) = 0.169137
opt: E = -1.013157e-17 J = -2.323891 Eh
opt: T = 1.013157e-17 J
opt: Vne = -2.438806e-17 J
opt: Vee = 4.124916e-18 J
gain E-E0 = -9.985398e-20 J = -0.022904 Eh
large-Z gain -Eh/(12 pi) = -1.156458e-19 J
<r1sq>: g=0 2.73823e-21 m^2, opt 2.73458e-21 m^2
<r12sq>: g=0 5.47647e-21 m^2, opt 5.97442e-21 m^2
<dot>: g=0 0.00000e+00 m^2, opt -2.52623e-22 m^2
norm N at opt = 1.854670e-61 m^6
E as g -> -a/2 at opt a = 5.533767e-18 J
N(L=20a0)/N(L=10a0), a=1/a0^2, g/a=-0.45: 1.0002e+00
N(L=20a0)/N(L=10a0), a=1/a0^2, g/a=-0.5: 8.0914e+00
N(L=20a0)/N(L=10a0), a=1/a0^2, g/a=-0.55: 2.2381e+13
direct Z=1: a=5.3085e+19 g=-8.5913e+18 m^-2, g/a=-0.1618, E=-1.629597e-18 J
direct Z=2: a=3.0218e+20 g=-2.5555e+19 m^-2, g/a=-0.0846, E=-1.013157e-17 J
direct Z=3: a=7.5365e+20 g=-4.3120e+19 m^-2, g/a=-0.0572, E=-2.602350e-17 J
Z=0.3: t = 0.78791, g/a = -0.44069, E = -1.77721e-21 J
direct Z=2, kappa=0: |g| a0^2 = 0.00000
direct Z=2, kappa=-1: g = 4.763303e+19 m^-2
HF/cc-pVQZ (30 functions) = -1.247547e-17 J = -2.861514 Eh
FCI/cc-pVQZ = -1.265377e-17 J = -2.902411 Eh
E_FCI - E_HF = -1.782990e-19 J
E0 - E_HF = 2.443756e-18 J
E - E_FCI = 2.522201e-18 J
gain/(E_FCI-E_HF) = 0.5600, gain/(E_FCI-E0) = 0.0381
FCI <r1.r2> = -1.794347e-22 m^2
done: every assertion held
```
